# The Murphy–Good temperature factor in field emission and its failure: a numerical check

```python
"""Finite-temperature factor of field emission.
Result under test: J(T)/J(0) = x/sin(x), x = pi*kT/d, for kT < d, where
d = -1/G'(0) is the decay width of the tunnelling exponent G(energy).
The factor assumes a transmission exp(-G) with G linear in energy. If G is
quadratic instead, with curvature K = G''(0) > 0, the current is finite at
x = pi: J/J0 = 1 + sqrt(pi/(2 K d^2)) + O(K d^2).
Energies are normal energies in eV from the Fermi level; lengths are in nm.
Barrier: phi - F*z - q/z, with q = e^2/(16 pi eps0). Supply constant: z_S.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, simpson
from scipy.optimize import brentq
from scipy.special import airy

# Constants in eV and nm
c = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/2m, eV nm^2
q = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9      # image strength, eV nm
kB = sc.k / sc.e                                  # eV/K
z_S = sc.e**3 * sc.m_e / (2 * np.pi**2 * sc.hbar**3)   # A m^-2 eV^-2

# Rough typical values for a clean tungsten tip
phi, F, band_depth, radius = 4.5, 4.0, 10.0, 100.0
work_shift = 0.05

nodes, weights = np.polynomial.legendre.leggauss(100)
theta = 0.5 * np.pi * (nodes + 1)
weights = 0.5 * np.pi * weights


def barrier_path(energy, image):
    """Map the region between the turning points onto an angle."""
    height = phi - np.atleast_1d(np.asarray(energy, float))[:, None]
    half = np.sqrt(height**2 - 4 * image * F) / (2 * F)
    return half, height / (2 * F) - half * np.cos(theta)


def exponent(energy, image=q):
    half, z = barrier_path(energy, image)
    integrand = np.sqrt(F / z) * half**2 * np.sin(theta)**2
    return 2 / np.sqrt(c) * (integrand @ weights)


def inverse_width(energy, image=q):
    _, z = barrier_path(energy, image)
    return np.sqrt(z / F) @ weights / np.sqrt(c)


def exponent_by_definition(tip_radius):
    """Direct quadrature at the Fermi level, for a flat or spherical tip."""
    def U(z):
        return phi - F * z / (1 + z / tip_radius) - q / z
    z_top = np.sqrt(q / F)
    a, b = brentq(U, 0.01, z_top), brentq(U, z_top, 5.0)
    return quad(lambda z: 2 * np.sqrt(max(U(z), 0) / c), a, b,
                epsabs=1e-8, epsrel=1e-8, limit=300)[0]


G_F = exponent(0.0)[0]
slope = inverse_width(0.0)[0]
d = 1 / slope
step = 0.01
K = -(inverse_width(step)[0] - inverse_width(-step)[0]) / (2 * step)
a_curv = K * d**2
J0 = z_S * d**2 * np.exp(-G_F)
T_pole = d / kB
top = phi - 2 * np.sqrt(q * F)
z_top = np.sqrt(q / F)
hbar_omega = np.sqrt(2 * c * 2 * q / z_top**3)
T_top = hbar_omega / (2 * np.pi * kB)

# Exponent, width and curvature against their definitions
assert abs(exponent_by_definition(np.inf) - G_F) < 1e-5 * G_F
fd_slope = -(exponent(1e-3)[0] - exponent(-1e-3)[0]) / 2e-3
assert abs(fd_slope / slope - 1) < 1e-5
fd_curv = (exponent(.02)[0] - 2 * G_F + exponent(-.02)[0]) / .02**2
assert abs(fd_curv / K - 1) < 1e-3
below_top = np.linspace(-3, top - 1e-3, 300)
assert np.all(np.diff(inverse_width(below_top)) < 0)
assert abs(inverse_width(top - 1e-5)[0] * hbar_omega / (2*np.pi) - 1) < 1e-3

# Scaling form of the width: t = v - (2/3) y dv/dy, with y^2 = 4qF/phi^2
G_triangle = 4 * phi**1.5 / (3 * np.sqrt(c) * F)
v = G_F / G_triangle
dq = 1e-3 * q
dv_dq = (exponent(0, q + dq)[0] - exponent(0, q - dq)[0]) / (
    2 * dq * G_triangle)
t = v - (4 / 3) * q * dv_dq
y = np.sqrt(4 * q * F) / phi
assert abs(F * np.sqrt(c) / (2 * t * np.sqrt(phi)) / d - 1) < 1e-5

# Supply function from an explicit sum over transverse states
kT_test, e_test = kB * 1000, 0.05
states = quad(lambda k: 2 * np.pi * k
              / (1 + np.exp((e_test + c * k * k) / kT_test)),
              0, np.sqrt(4 / c), limit=200)[0] * 1e18
supply_sum = 2 * sc.e**2 / ((2 * np.pi)**3 * sc.hbar) * states
supply_formula = z_S * kT_test * np.log1p(np.exp(-e_test / kT_test))
assert abs(supply_sum / supply_formula - 1) < 1e-6

# Dimensionless integrals; the trapezoid rule is very accurate here
u = np.linspace(-400, 400, 16001)
log_supply = np.logaddexp(0, -u)


def moment(p, curvature=0.0):
    return trapezoid(log_supply * np.exp(p*u - 0.5*curvature*u*u), u)


def M(p):
    return mp.pi / (p * mp.sin(mp.pi * p))


for p in (0.15, 0.5, 0.9):
    fermi_integral = trapezoid(np.exp(p*u - np.logaddexp(0, u)), u)
    assert abs(fermi_integral * np.sin(np.pi*p) / np.pi - 1) < 1e-8
    assert abs(moment(p) / float(M(p)) - 1) < 1e-8

# First effect of curvature, and its limiting form near the pole
small = 1e-4
M2 = float(mp.diff(M, mp.mpf('0.5'), 2))
assert abs((moment(.5, small) - moment(.5)) / (-.5*small*M2) - 1) < 0.01
near = mp.mpf('0.99')
limit_ratio = float(mp.diff(M, near, 2) / 2 / M(near) * (1 - near)**2)
assert abs(limit_ratio - 1) < 0.02

# Flat integrand at kT = d: linear growth, or finite with curvature or a cap
flat = quad(lambda s: np.logaddexp(0, -s) * np.exp(s), -60, 0)[0]
flat += quad(lambda s: np.logaddexp(0, -s) * np.exp(s), 0, 30)[0]
assert abs(flat - 31) < 1e-6
for a in (1e-2, 1e-3):
    assert abs(moment(1, a) - 1 - np.sqrt(np.pi / (2*a))) < 5 * a
capped = trapezoid(log_supply * np.exp(np.minimum(u, G_F)), u)
assert abs(capped - (G_F + 2)) < 0.01

# Finite band depth at zero temperature, tested on a shallow band
kept = quad(lambda s: s * np.exp(-s), 0, 3)[0]
assert abs(1 - kept - 4 * np.exp(-3)) < 1e-10
band_loss = (1 + band_depth / d) * np.exp(-band_depth / d)

# Transmission without the tangent approximation
energy = np.linspace(-4, 7, 1101)
G_all = -2 * np.pi * (energy - top) / hbar_omega
under = energy < top
G_all[under] = exponent(energy[under])
D_uniform = 1 / (1 + np.exp(G_all))


def transmitted(psi, dpsi, energies):
    k_in = np.sqrt((energies + band_depth) / c)
    incident = 0.5 * (psi + dpsi / (1j * k_in))
    return np.imag(np.conj(psi) * dpsi) / (k_in * np.abs(incident)**2)


def schroedinger(energies, image, steps):
    """Integrate an outgoing wave back from vacuum to the metal."""
    depth = phi + band_depth
    z_in = (depth - np.sqrt(depth**2 - 4 * image * F)) / (2 * F)
    z_out = 6.0
    h = (z_out - z_in) / steps
    k = np.sqrt((energies - phi + F*z_out + image/z_out) / c)
    dk = (F - image / z_out**2) / (2 * c * k)
    psi = np.ones(len(energies), complex)
    dpsi = 1j * k - dk / (2 * k)
    for n in range(steps):
        z = z_out - (n + 0.5) * h
        kappa2 = (phi - F * z - image / z - energies) / c
        s = kappa2 * h * h
        C = 1 + s / 2 * (1 + s / 12)
        S = h * (1 + s / 6 * (1 + s / 20))
        psi, dpsi = C * psi - S * dpsi, C * dpsi - kappa2 * S * psi
    return transmitted(psi, dpsi, energies)


sample = np.array([-1.0, 0.0, 1.0, 2.0, 3.0])
alpha = (c * F**2)**(-1 / 3)
Ai, dAi, Bi, dBi = airy(alpha * (phi - sample))
D_airy = transmitted(Bi + 1j*Ai, -alpha*F*(dBi + 1j*dAi), sample)
assert np.max(np.abs(schroedinger(sample, 0.0, 12000)/D_airy - 1)) < 1e-3
D_wave = schroedinger(energy, q, 12000)
fine = schroedinger(sample, q, 24000)
coarse = schroedinger(sample, q, 12000)
assert np.max(np.abs(coarse / fine - 1)) < 1e-3


def current(T, D):
    if T == 0:
        cold = energy <= 1e-9
        return z_S * simpson(-energy[cold] * D[cold], x=energy[cold])
    kT = kB * T
    return z_S * kT * trapezoid(np.logaddexp(0, -energy / kT) * D, energy)


cold_uniform, cold_wave = current(0, D_uniform), current(0, D_wave)


def compare(T):
    x = np.pi * kB * T / d
    return (x, x / np.sin(x), current(T, D_uniform) / cold_uniform,
            current(T, D_wave) / cold_wave)


T_mark = T_pole / (1 + d * np.sqrt(K))
for T, tolerance in ((300, 0.01), (1000, 0.05)):
    _, factor, uniform, wave = compare(T)
    assert abs(uniform / factor - 1) < tolerance
    assert abs(wave / factor - 1) < tolerance
mark = compare(T_mark)
assert mark[1] > 1.2 * mark[2] and mark[1] > 1.2 * mark[3]
pole_uniform = current(T_pole, D_uniform) / cold_uniform
pole_wave = current(T_pole, D_wave) / cold_wave
assert abs(pole_wave / pole_uniform - 1) < 0.3
pole_estimate = 1 + np.sqrt(np.pi / (2 * a_curv))
pole_over_J0 = current(T_pole, D_uniform) / J0
assert 0.7 < pole_over_J0 / pole_estimate < 1.05

# Maximum of the normal-energy distribution beyond the pole
T_hot = 2200.0
assert T_pole < T_hot < T_top
e_star = brentq(lambda e: inverse_width(e)[0] - 1/(kB*T_hot), 0, top - 1e-4)


def peak(T):
    return energy[np.argmax(np.logaddexp(0, -energy/(kB*T)) * D_uniform)]


assert abs(peak(T_hot) - e_star) < 0.15
assert compare(T_hot)[1] < 0 < compare(T_hot)[2]

# Sizes of neglected effects
i_F = np.argmin(np.abs(energy))
i_top = np.argmin(np.abs(energy - top))
curved = np.exp(G_F - exponent_by_definition(radius))
shifted = np.exp(G_F - exponent(-work_shift)[0])
voltage = F * radius
J_CL = (4 * sc.epsilon_0 / 9 * np.sqrt(2 * sc.e / sc.m_e)
        * voltage**1.5 / (radius * 1e-9)**2)

print(f"Work function {phi:.2f} eV; band depth {band_depth:.1f} eV")
print(f"Field {F:.2f} V/nm = {10*F:.1f} MV/cm; tip radius {radius:.0f} nm")
print(f"hbar^2/2m = {c:.6f} eV nm^2; image strength q = {q:.6f} eV nm")
print(f"Boltzmann constant = {kB:.6e} eV/K")
print(f"Supply constant z_S = {z_S*1e-4:.4e} A cm^-2 eV^-2")
print(f"Triangular exponent = {G_triangle:.4f}; y = {y:.4f}")
print(f"v = {v:.4f}; t = {t:.4f}; exponent G_F = {G_F:.4f}")
print(f"Decay width d = {d:.5f} eV; 1/d = {slope:.4f} eV^-1")
print(f"Curvature K = {K:.4f} eV^-2; K d^2 = {a_curv:.5f}")
print(f"Barrier top = {top:.4f} eV above Fermi level")
print(f"Barrier-top hbar omega = {hbar_omega:.4f} eV")
print(f"J0, tangent formula = {J0*1e-4:.4e} A/cm^2")
print(f"J(0), full exponent = {cold_uniform*1e-4:.4e} A/cm^2")
print(f"J(0), Schroedinger = {cold_wave*1e-4:.4e} A/cm^2")
print(f"Temperature at x = pi: {T_pole:.1f} K")
print(f"Temperature at K lambda^2 = 1: {T_mark:.1f} K")
print(f"Temperature for peak estimate at barrier top: {T_top:.1f} K")
print("J(T)/J(0), each method divided by its own J(0):")
print("T (K)   kT (eV)  kT/d    x      x/sin x  full exp.  Schroed.")
for T in (300, 1000, 1500, T_mark, 1900, 2000, T_hot):
    x, factor, uniform, wave = compare(T)
    print(f"{T:6.1f}  {kB*T:.5f}  {kB*T/d:.4f}  {x:.4f} "
          f"{factor:9.4f} {uniform:9.4f} {wave:9.4f}")
print(f"At x = pi, full exponent J(T)/J(0) = {pole_uniform:.3f}")
print(f"At x = pi, Schroedinger J(T)/J(0) = {pole_wave:.3f}")
print(f"At x = pi, full exponent J/J0(tangent) = {pole_over_J0:.3f}")
print(f"At x = pi, curvature estimate J/J0 = {pole_estimate:.3f}")
print(f"At x = pi, capped tangent J/J0 = {G_F+2:.3f}")
print(f"J at x = pi, full exponent = "
      f"{current(T_pole, D_uniform)*1e-4:.4e} A/cm^2")
print(f"Full-exponent distribution peak at 1000 K: {peak(1000):.2f} eV")
print(f"Full-exponent distribution peak at {T_hot:.0f} K: {peak(T_hot):.2f} eV")
print(f"Peak estimate d(e*) = kT at {T_hot:.0f} K: {e_star:.2f} eV")
print("Neglected effects:")
print(f"Wave/full-exponent transmission, Fermi level: "
      f"{D_wave[i_F]/D_uniform[i_F]:.3f}")
print(f"Wave/full-exponent transmission, barrier top: "
      f"{D_wave[i_top]/D_uniform[i_top]:.3f}")
print(f"Tip curvature, factor on exp(-G_F): {curved:.4f}")
print(f"Work function +{work_shift:.2f} eV, factor on exp(-G_F): "
      f"{shifted:.4f}")
print(f"Finite band depth, lost fraction at 0 K: {band_loss:.2e}")
print(f"Space charge, J(x=pi)/Child-Langmuir estimate: "
      f"{current(T_pole, D_uniform)/J_CL:.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
Work function 4.50 eV; band depth 10.0 eV
Field 4.00 V/nm = 40.0 MV/cm; tip radius 100 nm
hbar^2/2m = 0.038100 eV nm^2; image strength q = 0.359991 eV nm
Boltzmann constant = 8.617333e-05 eV/K
Supply constant z_S = 1.6183e+10 A cm^-2 eV^-2
Triangular exponent = 16.3018; y = 0.5333
v = 0.6538; t = 1.0481; exponent G_F = 10.6580
Decay width d = 0.17559 eV; 1/d = 5.6951 eV^-1
Curvature K = 0.5517 eV^-2; K d^2 = 0.01701
Barrier top = 2.1000 eV above Fermi level
Barrier-top hbar omega = 1.4255 eV
J0, tangent formula = 1.1731e+04 A/cm^2
J(0), full exponent = 1.1187e+04 A/cm^2
J(0), Schroedinger = 1.0427e+04 A/cm^2
Temperature at x = pi: 2037.6 K
Temperature at K lambda^2 = 1: 1802.5 K
Temperature for peak estimate at barrier top: 2632.8 K
J(T)/J(0), each method divided by its own J(0):
T (K)   kT (eV)  kT/d    x      x/sin x  full exp.  Schroed.
 300.0  0.02585  0.1472  0.4625    1.0366    1.0383    1.0354
1000.0  0.08617  0.4908  1.5418    1.5424    1.5610    1.5041
1500.0  0.12926  0.7362  2.3127    3.1372    3.0115    2.7027
1802.5  0.15533  0.8846  2.7791    7.8383    5.4860    4.5693
1900.0  0.16373  0.9325  2.9294   13.9105    6.8676    5.5650
2000.0  0.17235  0.9815  3.0836   53.1957    8.7565    6.8973
2200.0  0.18958  1.0797  3.3920  -13.6909   14.6124   10.9121
At x = pi, full exponent J(T)/J(0) = 9.620
At x = pi, Schroedinger J(T)/J(0) = 7.499
At x = pi, full exponent J/J0(tangent) = 9.175
At x = pi, curvature estimate J/J0 = 10.610
At x = pi, capped tangent J/J0 = 12.658
J at x = pi, full exponent = 1.0763e+05 A/cm^2
Full-exponent distribution peak at 1000 K: -0.12 eV
Full-exponent distribution peak at 2200 K: 0.79 eV
Peak estimate d(e*) = kT at 2200 K: 0.74 eV
Neglected effects:
Wave/full-exponent transmission, Fermi level: 0.863
Wave/full-exponent transmission, barrier top: 0.572
Tip curvature, factor on exp(-G_F): 0.8796
Work function +0.05 eV, factor on exp(-G_F): 0.7517
Finite band depth, lost fraction at 0 K: 1.07e-23
Space charge, J(x=pi)/Child-Langmuir estimate: 5.76e-04
ALL CHECKS PASSED
```
